\section*{The two-step volcano and the coverage at its apex}

Formic acid vapour decomposes on a series of metal surfaces through adsorbed formate. Strong formate binding speeds the first step and slows the second, so the turnover frequency has a maximum somewhere along the series. This guide finds the maximum, the formate coverage there and the width of the peak. At each \textbf{Predict} prompt, cover the text below and write down your answer first.

\subsection*{1. Premises}

Let $*$ be an empty site. The reaction is modelled by two irreversible lumped steps:
\begin{equation}
\mathrm{HCOOH(g)} + {*} \;\rightarrow\; \mathrm{HCOO}{*} + \tfrac12\,\mathrm{H_2(g)},
\label{step1}
\end{equation}
\begin{equation}
\mathrm{HCOO}{*} \;\rightarrow\; \mathrm{CO_2(g)} + \tfrac12\,\mathrm{H_2(g)} + {*}.
\label{step2}
\end{equation}
Their sum is $\mathrm{HCOOH}\rightarrow\mathrm{CO_2}+\mathrm{H_2}$. The premises are these.

\begin{enumerate}
\item All sites of one surface are equivalent, adsorbed formates do not interact, and hydrogen occupies no sites. A fraction $\theta$ of the sites holds formate and a fraction $1-\theta$ is empty.
\item The pressure $p$ of formic acid and the temperature $T$ are fixed, and are the same for every surface in the series.
\item Step \eqref{step1} runs at the rate $k_1p(1-\theta)$ per site, and step \eqref{step2} at the rate $k_2\theta$ per site.
\item One number $E$ describes each surface. It is the reaction energy of step \eqref{step1}, per formate, minus the same energy on a chosen reference surface. Negative $E$ therefore means stronger binding than on the reference, and positive $E$ means weaker binding.
\item The activation energies are linear in $E$,
\begin{equation}
B_1 = B_1^0 + \alpha E, \qquad B_2 = B_2^0 - \gamma E, \qquad \alpha>0,\ \gamma>0,
\label{bep}
\end{equation}
and the Arrhenius prefactors $A_1$ and $A_2$ are the same for the whole series.
\end{enumerate}

Write $r_1=k_1p$, $r_2=k_2$ and $x=E/k_{\mathrm B}T$. Inserting \eqref{bep} into the Arrhenius law gives
\begin{equation}
r_1 = a\,e^{-\alpha x}, \qquad r_2 = b\,e^{\gamma x},
\label{rates}
\end{equation}
with $a=A_1p\,e^{-B_1^0/k_{\mathrm B}T}$ and $b=A_2\,e^{-B_2^0/k_{\mathrm B}T}$. Both $a$ and $b$ are rates per site on the reference surface, where $E=0$. The pressure is contained in $a$.

\subsection*{2. Coverage and turnover on one surface}

\textbf{Predict.} Formate is gained in one step and lost in the other. What equation governs $\theta(t)$, and where does it settle?

The gain minus the loss is
\begin{equation}
\frac{d\theta}{dt} = r_1(1-\theta) - r_2\theta .
\label{balance}
\end{equation}
This equation is linear with constant coefficients. From an initial coverage $\theta_0$ its solution is
\begin{equation}
\theta(t) = \theta_s + (\theta_0-\theta_s)\,e^{-(r_1+r_2)t}, \qquad \theta_s = \frac{r_1}{r_1+r_2}.
\label{relax}
\end{equation}
The exponential decays because $r_1+r_2>0$, so every initial coverage leads to the same steady state. From here on, $\theta$ denotes this steady value.

The turnover frequency, TOF, is the number of $\mathrm{CO_2}$ molecules released per site and unit time. In the steady state it equals the rate of either step:
\begin{equation}
\mathrm{TOF} = r_2\theta = r_1(1-\theta) = \frac{r_1r_2}{r_1+r_2}.
\label{tof}
\end{equation}
Taking the reciprocal gives
\begin{equation}
\frac{1}{\mathrm{TOF}} = \frac{1}{r_1}+\frac{1}{r_2}.
\label{recip}
\end{equation}
The two terms are the mean time a site waits empty and the mean time it then stays occupied. One turnover takes their sum.

\subsection*{3. The condition for the apex}

Now move along the series, changing $x$ at fixed $a$, $b$, $\alpha$ and $\gamma$.

\textbf{Predict.} Will the maximum lie where the two rate constants are equal, $r_1=r_2$? Decide before differentiating.

By \eqref{rates}, the derivative of $1/r_1$ is $\alpha/r_1$ and that of $1/r_2$ is $-\gamma/r_2$. The logarithm of \eqref{recip} therefore gives
\begin{equation}
\frac{d\ln\mathrm{TOF}}{dx} = -\,\frac{\alpha/r_1-\gamma/r_2}{1/r_1+1/r_2}.
\label{slope0}
\end{equation}
Multiply the numerator and the denominator by $r_1r_2$, and use $\theta=r_1/(r_1+r_2)$:
\begin{equation}
\frac{d\ln\mathrm{TOF}}{dx} = \frac{\gamma r_1-\alpha r_2}{r_1+r_2} = \gamma\theta-\alpha(1-\theta) = (\alpha+\gamma)\theta-\alpha .
\label{slope}
\end{equation}
The slope of the volcano is thus a linear function of the coverage. It vanishes when
\begin{equation}
\boxed{\;\frac{r_1}{r_2} = \frac{k_1p}{k_2} = \frac{\alpha}{\gamma}, \qquad \theta_* = \frac{\alpha}{\alpha+\gamma}\;}
\label{apex}
\end{equation}
The rate constants are equal at the apex if and only if $\alpha=\gamma$.

\textbf{Predict.} A vanishing slope could mark a minimum. How can the coverage settle the matter without a second derivative?

Equations \eqref{rates} and \eqref{relax} give
\begin{equation}
\frac{\theta}{1-\theta} = \frac{r_1}{r_2} = \frac ab\,e^{-(\alpha+\gamma)x}.
\label{odds}
\end{equation}
The right-hand side falls strictly as $x$ grows, so $\theta$ falls too. By \eqref{slope}, the slope is positive where $\theta>\theta_*$ and negative where $\theta<\theta_*$. Going from strong to weak binding, the TOF first rises and then falls, and the stationary point is the single maximum.

The same equation gives the two flanks. For strong binding $\theta\to1$ and the slope tends to $\gamma$. For weak binding $\theta\to0$ and the slope tends to $-\alpha$.

\subsection*{4. Where the apex lies}

Set \eqref{odds} equal to $\alpha/\gamma$ and take the logarithm:
\begin{equation}
E_* = \frac{k_{\mathrm B}T}{\alpha+\gamma}\,\ln\frac{a\gamma}{b\alpha}.
\label{position}
\end{equation}
The rate constants cross at $E_\times = k_{\mathrm B}T\ln(a/b)/(\alpha+\gamma)$. The apex is displaced from the crossing by
\begin{equation}
E_*-E_\times = \frac{k_{\mathrm B}T}{\alpha+\gamma}\,\ln\frac{\gamma}{\alpha}.
\label{shift}
\end{equation}

\textbf{Predict.} Suppose the pressure is raised for the whole series. What happens to the best binding energy, and what happens to the coverage on the best surface?

Since $a$ is proportional to $p$, \eqref{position} moves $E_*$ upwards, towards weaker binding. The apex coverage \eqref{apex} contains neither $a$ nor $b$, so it stays the same. The new best surface binds formate just weakly enough to restore the old coverage.

\subsection*{5. The volcano as a function of coverage}

\textbf{Predict.} The TOF has two forms, $r_1(1-\theta)$ and $r_2\theta$. Each contains a factor that depends on $x$ explicitly. Can the forms be combined so that this dependence cancels?

Write $\lambda=\alpha/(\alpha+\gamma)$. Raise the first form to the power $1-\lambda$, the second to the power $\lambda$, and multiply. The exponents add to one, so the product is still the TOF:
\begin{equation}
\mathrm{TOF} = r_1^{\,1-\lambda}\,r_2^{\,\lambda}\;\theta^{\lambda}(1-\theta)^{1-\lambda}.
\label{mix}
\end{equation}
The factor $r_1^{1-\lambda}r_2^{\lambda}$ contains $x$ in the exponent
\begin{equation}
-\alpha(1-\lambda)x+\gamma\lambda x = \left[(\alpha+\gamma)\lambda-\alpha\right]x = 0 .
\label{cancel}
\end{equation}
What remains is the constant $a^{1-\lambda}b^{\lambda}=a(b/a)^{\lambda}$, and therefore
\begin{equation}
\mathrm{TOF} = a\left(\frac ba\right)^{\lambda}\theta^{\lambda}(1-\theta)^{1-\lambda}, \qquad \lambda=\frac{\alpha}{\alpha+\gamma}.
\label{covform}
\end{equation}
At the apex $\theta=\lambda$, so the height of the volcano is
\begin{equation}
\mathrm{TOF}_* = a\left(\frac ba\right)^{\lambda}\lambda^{\lambda}(1-\lambda)^{1-\lambda}.
\label{height}
\end{equation}

In the special case $\alpha+\gamma=1$ we have $\lambda=\alpha$, and \eqref{covform} becomes
\begin{equation}
\mathrm{TOF} \propto \theta^{\alpha}(1-\theta)^{1-\alpha}, \qquad \theta_*=\alpha .
\label{special}
\end{equation}

\textbf{Predict.} What does $\alpha+\gamma=1$ say about the two transition states?

Measure energies from the bare surface plus formic acid gas. The first transition state lies at $B_1$, which changes with $E$ at the slope $\alpha$. The second lies $B_2$ above the formate level. That level changes with slope 1 and $B_2$ with slope $-\gamma$, so the second transition state changes with slope $1-\gamma$. The condition $\alpha+\gamma=1$ thus means that both transition states shift equally along the series.

\subsection*{6. The width of the peak}

Measure the distance from the apex by $u=(E-E_*)/k_{\mathrm B}T$, and let $r_{1*}$ and $r_{2*}$ be the rate constants at the apex. Then $1/r_1=e^{\alpha u}/r_{1*}$ and $1/r_2=e^{-\gamma u}/r_{2*}$. Insert both into \eqref{recip} and divide by its value at the apex:
\begin{equation}
\frac{\mathrm{TOF}_*}{\mathrm{TOF}} = \frac{e^{\alpha u}/r_{1*}+e^{-\gamma u}/r_{2*}}{1/r_{1*}+1/r_{2*}} .
\label{ratio}
\end{equation}
The weight of the first exponential is $r_{2*}/(r_{1*}+r_{2*})=1-\theta_*$, and that of the second is $\theta_*$. With \eqref{apex},
\begin{equation}
\frac{\mathrm{TOF}_*}{\mathrm{TOF}} = \frac{\gamma e^{\alpha u}+\alpha e^{-\gamma u}}{\alpha+\gamma}.
\label{shape}
\end{equation}
The constants $a$ and $b$ have dropped out. They set the position and the height of the volcano, while $\alpha$ and $\gamma$ fix its shape in the variable $u$.

\textbf{Predict.} Set $\alpha=\gamma=\tfrac12$. Which familiar function appears, and at which $u$ has the TOF fallen to half its maximum?

The right-hand side of \eqref{shape} becomes $\cosh(u/2)$. Half the maximum requires $\cosh(u/2)=2$, so $u=\pm2\,\mathrm{arcosh}\,2$. The full width at half maximum, measured in $E$, is
\begin{equation}
\Delta E = 4\,k_{\mathrm B}T\,\mathrm{arcosh}\,2 = 4\,k_{\mathrm B}T\ln(2+\sqrt3),
\label{fwhm}
\end{equation}
which is 5.27 $k_{\mathrm B}T$.

The coverage form provides a second route. For $\alpha=\tfrac12$ the TOF is proportional to $\sqrt{\theta(1-\theta)}$, whose maximum is $\tfrac12$. At half maximum $\theta(1-\theta)=\tfrac1{16}$, so
\begin{equation}
\theta_\pm = \frac12\pm\frac{\sqrt3}{4},
\label{halfcov}
\end{equation}
or 0.933 and 0.0670. The ratio $\theta_+/(1-\theta_+)$ equals $(2+\sqrt3)^2$, and at $\theta_-$ the corresponding ratio is the inverse. By \eqref{odds} with $\alpha+\gamma=1$, the difference of their logarithms is the width in units of $k_{\mathrm B}T$. It is $4\ln(2+\sqrt3)$, in agreement with \eqref{fwhm}.

\subsection*{7. A numerical illustration}

Consider six model metal surfaces in formic acid vapour at 450 K. They are not identified with particular elements. The following parameters are assumed:
\begin{itemize}
\item $\alpha=$ 0.4 and $\gamma=$ 0.6, so that $\alpha+\gamma=1$;
\item $a=$ 20 s$^{-1}$ and $b=$ 80 s$^{-1}$ on the reference surface, at the fixed pressure;
\item energies $E=n\,\delta$ with $\delta=$ 0.1 eV and $n=-3,\dots,2$.
\end{itemize}

\textbf{Predict.} On the reference surface $r_1$ is smaller than $r_2$. Compare $a/b$ with $\alpha/\gamma$. Does the apex lie at stronger or weaker binding than the reference?

The ratio $a/b$ is 0.250, below $\alpha/\gamma$, which is 0.667. The reference has too little formate, so the apex lies at stronger binding. Equation \eqref{position} places it at
\begin{equation}
E_* = -0.0380\ \mathrm{eV}, \qquad \theta_* = 0.400,
\label{numapex}
\end{equation}
and \eqref{height} gives a maximum TOF of 17.8 s$^{-1}$. The rate constants cross at −0.0538 eV, where the coverage is $\tfrac12$ and not $\theta_*$.

The six surfaces follow from \eqref{odds} and \eqref{recip}:
\begin{center}
\begin{tabular}{ccc}
$E$ (eV) & $\theta$ & TOF (s$^{-1}$)\\
\hline
-0.3 & 0.998 & 0.770\\
-0.2 & 0.977 & 3.54\\
-0.1 & 0.767 & 13.1\\
0 & 0.200 & 16.0\\
0.1 & 0.019 & 7.00\\
0.2 & 0.001 & 2.54\\
\end{tabular}
\end{center}

\textbf{Predict.} How many of the six surfaces reach at least half the maximum TOF?

Because $\alpha\neq\gamma$, the half-maximum points come from \eqref{shape} with its left-hand side set to 2:
\begin{equation}
\gamma e^{\alpha u}+\alpha e^{-\gamma u} = 2(\alpha+\gamma).
\label{halfgen}
\end{equation}
The numerical roots are $u=$ −2.49 and $u=$ 2.92. The corresponding energies are −0.134 eV and 0.0753 eV, a full width of 0.210 eV or 5.41 $k_{\mathrm B}T$. Two surfaces lie in this window, the reference and its neighbour with stronger binding. The reference has the highest TOF of the six, and its coverage of 0.200 is closer to $\theta_*$ than the neighbour's 0.767.